# Semi-implicit level sets for surface diffusion: area conservation and ripple damping: a program that tests the result

```python
# Result under test: surface diffusion V = B * d2(kappa)/ds2 solved by a
# semi-implicit level-set method keeps the enclosed area (up to errors
# from the grid, the time step and the cutoff)
# and damps shallow ripples at the rate B*K^4.
# phi: level-set function, negative inside; kappa: curvature, positive for a
# circle; B: Mullins coefficient (nm^4/s); K: ripple wavenumber (1/nm);
# h: grid spacing (nm); dt: time step (s); beta: weight of the implicit term.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.fft import rfft2, irfft2
from scipy.integrate import solve_ivp, quad
from scipy.ndimage import spline_filter, map_coordinates

# ---------- material and process inputs (rough or assumed values) ----------
T = 1200.0                    # K
gamma = 1.0                   # J/m^2, rough
omega = 0.052                 # nm^3 per Ga2O3 formula unit, rough
D_cm2 = 1e-11                 # cm^2/s, assumed
anneal = 120.0                # s
kT = const.k * T              # J
gamma_over_kT = gamma * 1e-18 / kT             # 1/nm^2
B = D_cm2 * 1e14 * gamma_over_kT * omega ** (4 / 3)
R = 60.0                      # nm
BAND = (18.0, 32.0)           # cutoff is 1 below, 0 above these |phi| (nm)


# ---------- level-set solver ----------
def cutoff(phi, band):
    q = np.clip((np.abs(phi) - band[0]) / (band[1] - band[0]), 0, 1)
    return 1 - q ** 3 * (10 - 15 * q + 6 * q ** 2)


def face_gradient(u, axis, h):
    """Derivatives across and along the cell faces normal to axis."""
    up = np.roll(u, -1, axis)
    total = u + up
    along = np.roll(total, -1, 1 - axis) - np.roll(total, 1, 1 - axis)
    return (up - u) / h, along / (4 * h)


def level_set_rate(phi, h, band, project):
    c = cutoff(phi, band)
    kappa = np.zeros_like(phi)
    faces = []
    for axis in (0, 1):
        d, t = face_gradient(phi, axis, h)
        g = np.sqrt(d * d + t * t + 1e-12)
        n, m = d / g, t / g
        kappa += (n - np.roll(n, 1, axis)) / h
        faces.append((g, n, m))
    div = np.zeros_like(phi)
    for axis in (0, 1):
        g, n, m = faces[axis]
        kd, kt = face_gradient(kappa, axis, h)
        slope = kd - n * (n * kd + m * kt) if project else kd
        flux = 0.5 * (c + np.roll(c, -1, axis)) * g * slope
        div += (flux - np.roll(flux, 1, axis)) / h
    return -B * div


def evolve(phi, h, dt, steps, beta=1.0, band=BAND, project=True):
    n = phi.shape[0]
    s = np.sin(np.pi * np.arange(n) / n) ** 2
    lap = 4 / h ** 2 * (s[:, None] + s[None, :n // 2 + 1])
    denominator = 1 + beta * dt * B * lap ** 2
    for _ in range(steps):
        source = dt * level_set_rate(phi, h, band, project)
        phi = phi + irfft2(rfft2(source) / denominator, s=phi.shape)
    return phi


def crossing(phi, h, base, direction, lo, hi):
    """Distance from base points along direction to the zero level."""
    coeff = spline_filter(phi, order=3, mode="grid-wrap")
    count = np.broadcast(base[0], direction[0]).size
    a, b = np.full(count, lo), np.full(count, hi)
    for _ in range(48):
        mid = 0.5 * (a + b)
        where = np.array([base[i] + mid * direction[i] for i in (0, 1)]) / h
        value = map_coordinates(coeff, where, order=3, mode="grid-wrap",
                                prefilter=False)
        a, b = np.where(value < 0, mid, a), np.where(value < 0, b, mid)
    return 0.5 * (a + b)


# ---------- symbolic check of the conservative form ----------
x, y = sp.symbols("x y", real=True)
f = y + x ** 2 / 3 + x * y / 5 + y ** 3 / 7
fx, fy = sp.diff(f, x), sp.diff(f, y)
gs = sp.sqrt(fx ** 2 + fy ** 2)
nx, ny = fx / gs, fy / gs
ks = sp.diff(nx, x) + sp.diff(ny, y)
cs = 1 / (1 + f ** 2)


def along_curve(u):
    return -ny * sp.diff(u, x) + nx * sp.diff(u, y)


kn = nx * sp.diff(ks, x) + ny * sp.diff(ks, y)
left = cs * gs * along_curve(along_curve(ks))
right = (sp.diff(cs * gs * (sp.diff(ks, x) - nx * kn), x)
         + sp.diff(cs * gs * (sp.diff(ks, y) - ny * kn), y))
point = {x: 0.3, y: 0.4}
left_value = float(left.evalf(subs=point))
right_value = float(right.evalf(subs=point))
assert abs(left_value) > 1e-4
assert abs(left_value - right_value) < 1e-9 * max(1, abs(left_value))


# ---------- ripples on a flat surface ----------
def ripple(N, L, wavelength, a, tilted=False):
    """Level set of a rippled plane and a function measuring its amplitude."""
    h = L / N
    normal = np.array([1.0, 1.0]) / np.sqrt(2) if tilted else np.array([0., 1.])
    tangent = np.array([normal[1], -normal[0]])
    X, Y = np.meshgrid(np.arange(N) * h, np.arange(N) * h, indexing="ij")
    period = L * normal[1]
    height = normal[0] * X + normal[1] * Y
    height = (height + period / 2) % period - period / 2
    K = 2 * np.pi / wavelength
    phi = height - a * np.cos(K * (tangent[0] * X + tangent[1] * Y))
    t = np.arange(64) * wavelength / 64

    def amplitude(p):
        z = crossing(p, h, tangent[:, None] * t, normal[:, None], -10., 10.)
        return 2 * np.mean(z * np.cos(K * t))
    return phi, h, amplitude


a0, dt_ripple, n_ripple = 0.2, 0.03, 200


def measured_rate(N, L, wavelength, tilted=False):
    phi, h, amplitude = ripple(N, L, wavelength, a0, tilted)
    start = amplitude(phi)
    end = amplitude(evolve(phi, h, dt_ripple, n_ripple))
    return np.log(start / end) / (dt_ripple * n_ripple)


wavelengths = np.array([50.0, 100.0, 200.0])
rates = np.array([measured_rate(128, 200.0, w) for w in wavelengths])
theory = B * (2 * np.pi / wavelengths) ** 4
power = np.polyfit(np.log(2 * np.pi / wavelengths), np.log(rates), 1)[0]
tilted_rate = measured_rate(90, 100 * np.sqrt(2), 100.0, True)
assert np.all(np.abs(rates / theory - 1) < 0.02)
assert abs(power - 4) < 0.03
assert abs(tilted_rate / theory[1] - 1) < 0.01

# damping per large step, against the linear amplification factor
phi, h_ripple, amplitude = ripple(128, 200.0, 100.0, a0)
k_grid = 2 / h_ripple * np.sin(np.pi * h_ripple / 100.0)
x_step = B * k_grid ** 4 * 4.0
factors = {}
for beta in (0.5, 1.0):
    late = evolve(phi, h_ripple, 4.0, 5, beta, band=(60.0, 85.0))
    got = (amplitude(late) / amplitude(phi)) ** 0.2
    expected = 1 - x_step / (1 + beta * x_step)
    assert abs((1 - got) / (1 - expected) - 1) < 0.01
    factors[beta] = (got, expected)

# stability: size of the last increment after seeding with tiny noise
noise = 1e-6 * np.random.default_rng(1).standard_normal(phi.shape)


def last_increment(beta, dt):
    p = evolve(phi + noise, h_ripple, dt, 80, beta)
    return np.max(np.abs(evolve(p, h_ripple, dt, 1, beta) - p))


dt_limit = h_ripple ** 4 / (8 * B)
inc_low, inc_high = last_increment(0.4, 0.3), last_increment(0.6, 0.3)
exp_over = last_increment(0.0, 1.25 * dt_limit)
exp_under = last_increment(0.0, 0.8 * dt_limit)
assert inc_high < 0.002 and inc_low > 30 * inc_high
assert exp_under < 1e-4 and exp_over > 30 * exp_under

# ---------- closed profile: independent Fourier solution for r(theta,t) ----
M = 65
theta = 2 * np.pi * np.arange(M) / M
modes = np.fft.fftfreq(M, 1 / M)


def d_theta(u):
    return np.fft.ifft(1j * modes * np.fft.fft(u)).real


def polar_geometry(r):
    r1 = d_theta(r)
    g = np.sqrt(r ** 2 + r1 ** 2)
    return g, (r ** 2 + 2 * r1 ** 2 - r * d_theta(r1)) / g ** 3


def polar_rate(_, r):
    g, kappa = polar_geometry(r)
    return B / r * d_theta(d_theta(kappa) / g)


def area(r):
    return np.pi * np.mean(r ** 2)


def perimeter(r):
    return 2 * np.pi * np.mean(polar_geometry(r)[0])


def harmonic(r, m):
    return 2 * np.mean(r * np.cos(m * theta))


def shape(angle):
    return R + 9 * np.cos(2 * angle) + 4 * np.cos(4 * angle)


r_start = shape(theta)
for m in (2, 4):
    small = polar_rate(0, R + 1e-3 * np.cos(m * theta))
    rate_m = -harmonic(small, m) / 1e-3
    assert abs(rate_m / (B * m ** 2 * (m ** 2 - 1) / R ** 4) - 1) < 1e-3
v = polar_rate(0, r_start)
g0, kappa0 = polar_geometry(r_start)
dL = (perimeter(r_start + 1e-3 * v) - perimeter(r_start - 1e-3 * v)) / 2e-3
dissipation = -B * 2 * np.pi * np.mean(d_theta(kappa0) ** 2 / g0)
assert abs(dL / dissipation - 1) < 1e-4
solution = solve_ivp(polar_rate, (0, anneal), r_start, method="Radau",
                     rtol=1e-7, atol=1e-8)
assert solution.success
r_ref = solution.y[:, -1]
assert abs(area(r_ref) / area(r_start) - 1) < 1e-6

# ---------- closed profile: level-set runs on three grids ----------
L_box = 256.0
rays = np.array([np.cos(theta), np.sin(theta)])
centre = np.full((2, 1), L_box / 2)


def polar_grid(N):
    h = L_box / N
    s = np.arange(N) * h - L_box / 2
    X, Y = np.meshgrid(s, s, indexing="ij")
    return h, np.hypot(X, Y), np.arctan2(Y, X)


def radii(phi, h):
    return crossing(phi, h, centre, rays, 30.0, 100.0)


runs = []
for N in (64, 96, 128):
    h, rr, angle = polar_grid(N)
    phi_c = rr * R / shape(angle) - R
    sum_start = phi_c.sum()
    blocks = 10
    per_block = int(round(15 * (N / 64) ** 2))
    dt = anneal / (blocks * per_block)
    area_start = area(radii(phi_c, h))
    drift = []
    for _ in range(blocks):
        phi_c = evolve(phi_c, h, dt, per_block)
        drift.append(area(radii(phi_c, h)) / area_start - 1)
    r_end = radii(phi_c, h)
    assert abs(phi_c.sum() - sum_start) < 1e-9 * np.abs(phi_c).sum()
    runs.append((N, h, dt, np.max(np.abs(drift)), drift[-1],
                 np.max(np.abs(r_end - r_ref))))
gx, gy = np.gradient(phi_c, h)
near = np.hypot(gx, gy)[np.abs(phi_c) < 2 * h]
assert runs[-1][3] < 1e-3 and runs[-1][3] < 0.5 * runs[0][3]
assert runs[-1][5] < 0.1 and runs[-1][5] < runs[0][5]
assert perimeter(r_end) < perimeter(r_start)
assert 0.5 < near.min() and near.max() < 2

# ---------- role of the tangential projector, tested on a circle ----------
h_c, rr, _ = polar_grid(96)
circle = rr - R
gain = {}
for project in (True, False):
    moved = evolve(circle, h_c, 0.1, 50, band=(30.0, 45.0), project=project)
    gain[project] = area(radii(moved, h_c)) / area(radii(circle, h_c)) - 1
gain_theory = np.sqrt(1 + 4 * B * 5.0 / R ** 4) - 1
assert abs(gain[False] / gain_theory - 1) < 0.1
assert abs(gain[True]) < 0.05 * gain_theory

# ---------- neglected effects for the example ----------
gibbs = gamma_over_kT * omega * np.max(np.abs(kappa0))
aniso = 0.3                   # assumed twofold surface-energy anisotropy


def stiffness(angle0):
    def energy(p):
        return (1 + aniso * np.cos(2 * (angle0 + np.arctan(p)))) * np.hypot(1, p)
    e = 1e-3
    return (energy(e) - 2 * energy(0) + energy(-e)) / e ** 2


stiff = stiffness(0.0), stiffness(np.pi / 2)
assert abs(stiff[0] - (1 - 3 * aniso)) < 1e-4
assert abs(stiff[1] - (1 + 3 * aniso)) < 1e-4

mass = 187.4 * const.atomic_mass
loss_flux = 1.0 / anneal / omega * 1e18        # units per m^2 s for 1 nm
speed = np.sqrt(kT / mass)
mean_speed = speed * quad(lambda u: u * np.exp(-u * u / 2)
                          / np.sqrt(2 * np.pi), 0, np.inf)[0]
p_loss = loss_flux * kT / mean_speed
assert abs(p_loss / (loss_flux * np.sqrt(2 * np.pi * mass * kT)) - 1) < 1e-7
p_loss_torr = p_loss / const.torr
E_act = 2.0                   # eV, assumed
hotter = (np.exp(E_act * const.e / const.k * (1 / T - 1 / (T + 25)))
          * T / (T + 25))


def necking_rate(q):
    """Growth rate of an axial ripple of wavenumber q/R on a cylinder."""
    k, eps = q / R, 1e-3
    r = R + eps * np.cos(theta)
    rz = k * d_theta(r)
    g = np.sqrt(1 + rz ** 2)
    curvature = 1 / (r * g) - k * d_theta(rz) / g ** 3
    change = B / r * k * d_theta(r / g * k * d_theta(curvature))
    return harmonic(change, 1) / eps


neck = necking_rate(1 / np.sqrt(2))
assert abs(neck / (B / (4 * R ** 4)) - 1) < 1e-3
assert neck > necking_rate(0.6) and neck > necking_rate(0.8)

# ---------- output ----------
print(f"temperature {T:.0f} K, anneal time {anneal:.0f} s")
print(f"surface energy {gamma:.1f} J/m^2, unit volume {omega:.3f} nm^3")
print(f"assumed surface diffusivity {D_cm2:.1e} cm^2/s")
print(f"gamma/kT {gamma_over_kT:.2f} 1/nm^2, B {B:.1f} nm^4/s")
print(f"axis-aligned ripple runs: amplitude {a0} nm, h {h_ripple:.4f} nm, "
      f"dt {dt_ripple} s, steps {n_ripple}")
for w, got, want in zip(wavelengths, rates, theory):
    print(f"wavelength {w:.0f} nm: rate {got:.6f} 1/s, B*K^4 {want:.6f} 1/s, "
          f"lifetime {1 / want:.2f} s")
print(f"fitted power of K: {power:.4f}")
print(f"45-degree ripple, 100 nm: rate {tilted_rate:.6f} 1/s")
print(f"large-step test: dt 4 s, x = B*k^4*dt = {x_step:.5f}")
for beta, (got, want) in factors.items():
    print(f"beta {beta}: factor per step {got:.5f}, formula {want:.5f}")
print(f"explicit limit on ripple grid {dt_limit:.3e} s")
print(f"last increment, dt 0.3 s: beta 0.4 {inc_low:.2e} nm, "
      f"beta 0.6 {inc_high:.2e} nm")
print(f"last increment, explicit: 1.25 x limit {exp_over:.2e} nm, "
      f"0.8 x limit {exp_under:.2e} nm")
print(f"pillar: mean radius {R:.0f} nm, box {L_box:.0f} nm, "
      f"cutoff {BAND[0]:.0f} to {BAND[1]:.0f} nm")
for N, hh, dd, worst, last, err in runs:
    print(f"grid {N}: h {hh:.3f} nm, dt {dd:.4f} s, max area drift "
          f"{100 * worst:.5f} %, final {100 * last:+.5f} %, "
          f"radius error {err:.4f} nm")
print(f"finest dt / explicit flat-surface limit "
      f"{runs[-1][2] * 8 * B / runs[-1][1] ** 4:.0f}")
print(f"area: start {area(r_start):.2f} nm^2, end {area(r_end):.2f} nm^2")
print(f"perimeter: start {perimeter(r_start):.3f} nm, "
      f"end {perimeter(r_end):.3f} nm")
for m in (2, 4):
    linear = harmonic(r_start, m) * np.exp(
        -B * m ** 2 * (m ** 2 - 1) * anneal / R ** 4)
    print(f"harmonic {m}: start {harmonic(r_start, m):.3f} nm, level set "
          f"{harmonic(r_end, m):.4f} nm, Fourier solver "
          f"{harmonic(r_ref, m):.4f} nm, linear {linear:.4f} nm")
print(f"gradient near final interface: {near.min():.3f} to {near.max():.3f}")
print(f"circle, 5 s, with projector: area change {100 * gain[True]:+.6f} %")
print(f"circle, 5 s, without: {100 * gain[False]:+.5f} %, "
      f"formula {100 * gain_theory:+.5f} %")
print(f"largest initial curvature {np.max(np.abs(kappa0)):.5f} 1/nm, "
      f"Gibbs-Thomson exponent {gibbs:.4f}")
print(f"assumed energy anisotropy {aniso:.1f}: stiffness/gamma "
      f"{stiff[0]:.3f} to {stiff[1]:.3f}")
print(f"vapour pressure for 1 nm loss in anneal {p_loss_torr:.2e} Torr")
print(f"rate factor for +25 K at assumed {E_act:.1f} eV: {hotter:.3f}")
print(f"fastest necking rate {neck:.3e} 1/s, exponent in anneal "
      f"{neck * anneal:.5f}")
print("all tests passed")
```

Output:

```
temperature 1200 K, anneal time 120 s
surface energy 1.0 J/m^2, unit volume 0.052 nm^3
assumed surface diffusivity 1.0e-11 cm^2/s
gamma/kT 60.36 1/nm^2, B 1171.5 nm^4/s
axis-aligned ripple runs: amplitude 0.2 nm, h 1.5625 nm, dt 0.03 s, steps 200
wavelength 50 nm: rate 0.289080 1/s, B*K^4 0.292132 1/s, lifetime 3.42 s
wavelength 100 nm: rate 0.018212 1/s, B*K^4 0.018258 1/s, lifetime 54.77 s
wavelength 200 nm: rate 0.001140 1/s, B*K^4 0.001141 1/s, lifetime 876.32 s
fitted power of K: 3.9932
45-degree ripple, 100 nm: rate 0.018202 1/s
large-step test: dt 4 s, x = B*k^4*dt = 0.07292
beta 0.5: factor per step 0.92967, formula 0.92965
beta 1.0: factor per step 0.93208, formula 0.93204
explicit limit on ripple grid 6.360e-04 s
last increment, dt 0.3 s: beta 0.4 2.91e+00 nm, beta 0.6 7.20e-04 nm
last increment, explicit: 1.25 x limit 8.11e-01 nm, 0.8 x limit 1.86e-06 nm
pillar: mean radius 60 nm, box 256 nm, cutoff 18 to 32 nm
grid 64: h 4.000 nm, dt 0.8000 s, max area drift 0.10994 %, final +0.10994 %, radius error 0.1497 nm
grid 96: h 2.667 nm, dt 0.3529 s, max area drift 0.08977 %, final +0.08977 %, radius error 0.0849 nm
grid 128: h 2.000 nm, dt 0.2000 s, max area drift 0.04595 %, final +0.04595 %, radius error 0.0477 nm
finest dt / explicit flat-surface limit 117
area: start 11462.10 nm^2, end 11467.37 nm^2
perimeter: start 390.922 nm, end 385.191 nm
harmonic 2: start 9.000 nm, level set 8.4049 nm, Fourier solver 8.4209 nm, linear 7.9015 nm
harmonic 4: start 4.000 nm, level set 0.8256 nm, Fourier solver 0.8100 nm, linear 0.2961 nm
gradient near final interface: 0.779 to 1.210
circle, 5 s, with projector: area change -0.000066 %
circle, 5 s, without: +0.08959 %, formula +0.09035 %
largest initial curvature 0.03246 1/nm, Gibbs-Thomson exponent 0.1019
assumed energy anisotropy 0.3: stiffness/gamma 0.100 to 1.900
vapour pressure for 1 nm loss in anneal 2.16e-07 Torr
rate factor for +25 K at assumed 2.0 eV: 1.454
fastest necking rate 2.260e-05 1/s, exponent in anneal 0.00271
all tests passed
```
